# Orbital localization in the Perdew-Zunger correction: Hartree against exchange-correlation: verification in Python

```python
"""
Result under test: the Hartree part of the Perdew-Zunger (PZ) correction,
  -sum over spin orbitals of E_H[n_i],
equals -L for a closed shell, where L = sum_i (ii|ii) over spatial orbitals is
the Edmiston-Ruedenberg (ER) functional.  The xc part, -sum E_xc[n_i,0],
opposes it: both self-energy sums grow in size as orbital densities separate.
Symbols: n_i orbital density; U unitary mixing of occupied orbitals;
s = n_i+n_j, d = n_i-n_j, t = 2 phi_i phi_j for a pair of real orbitals;
D = difference of the two densities after mixing.  Hartree atomic units.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.special import gamma
from scipy.stats import ortho_group, unitary_group
from pyscf import gto, dft, ao2mo

EXCHANGE, CORRELATION = "lda_x,", ",lda_c_pw_mod"
HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def polarized_xc(code, density):
    """Energy per volume and potential of a fully spin-polarized density."""
    flat = np.ascontiguousarray(density.ravel())
    spins = np.array([flat, np.zeros_like(flat)])
    eps, pot = dft.libxc.eval_xc(code, spins, spin=1)[:2]
    energy = (flat * eps).reshape(density.shape)
    return energy, pot[0][:, 0].reshape(density.shape)


def prepare(mol, coeff):
    grid = dft.gen_grid.Grids(mol)
    grid.atom_grid = (80, 434)
    grid.prune = None
    grid.build()
    values = dft.numint.eval_ao(mol, grid.coords) @ coeff
    size = coeff.shape[1]
    eri = ao2mo.kernel(mol, coeff, compact=False).reshape([size] * 4)
    return dict(mol=mol, coeff=coeff, coords=grid.coords,
                weights=grid.weights, values=values, eri=eri)


def self_energies(system, U):
    """Hartree, exchange, correlation self-energies of each column of U."""
    density = abs(system["values"] @ U) ** 2
    P = np.einsum("ai,bi->iab", U, U.conj()).real
    P = P.reshape(U.shape[1], -1)
    size = system["eri"].shape[0]
    coulomb = system["eri"].reshape(size**2, size**2)
    hartree = 0.5 * np.sum((P @ coulomb) * P, axis=1)
    ex = system["weights"] @ polarized_xc(EXCHANGE, density)[0]
    ec = system["weights"] @ polarized_xc(CORRELATION, density)[0]
    return np.array([hartree, ex, ec])


def totals(system, U):
    return self_energies(system, U).sum(axis=1)


def hartree_on_grid(system, U):
    """Half the integral of n_i times its own electrostatic potential."""
    mol, coords = system["mol"], system["coords"]
    C = system["coeff"] @ U
    dm = np.einsum("pi,qi->ipq", C, C.conj()).real.reshape(U.shape[1], -1)
    density = abs(system["values"] @ U) ** 2
    result = np.zeros(U.shape[1])
    for start in range(0, len(coords), 2000):
        part = slice(start, start + 2000)
        ints = mol.intor("int1e_grids", grids=coords[part])
        potential = ints.reshape(ints.shape[0], -1) @ dm.T
        result += 0.5 * system["weights"][part] @ (density[part] * potential)
    return result


def rotate_eri(eri, U):
    for _ in range(4):
        eri = np.tensordot(eri, U, axes=(0, 0))
    return eri


def pair_rotation(U, i, j, theta):
    c, s = np.cos(theta), np.sin(theta)
    new = U.copy()
    new[:, i] = c * U[:, i] + s * U[:, j]
    new[:, j] = -s * U[:, i] + c * U[:, j]
    return new


def pair_coefficients(eri, U, i, j):
    """Coefficients of cos(4 theta) and sin(4 theta) in L."""
    g = rotate_eri(eri, U[:, [i, j]])
    dd = g[0, 0, 0, 0] + g[1, 1, 1, 1] - 2 * g[0, 0, 1, 1]
    tt = 4 * g[0, 1, 0, 1]
    dt = 2 * (g[0, 0, 0, 1] - g[1, 1, 0, 1])
    return (dd - tt) / 4, dt / 2


def maximize_er(eri, U):
    size = U.shape[1]
    for _ in range(300):
        largest = 0.0
        for i in range(size):
            for j in range(i + 1, size):
                a, b = pair_coefficients(eri, U, i, j)
                if np.hypot(a, b) < 1e-11:
                    continue
                theta = 0.25 * np.arctan2(b, a)
                U = pair_rotation(U, i, j, theta)
                largest = max(largest, abs(theta))
        if largest < 1e-8:
            break
    return U


def rotation_slopes(system, U):
    """Derivatives of the Hartree and xc self-energy sums at theta = 0."""
    phi = system["values"] @ U
    density = phi**2
    v = (polarized_xc(EXCHANGE, density)[1]
         + polarized_xc(CORRELATION, density)[1])
    g = rotate_eri(system["eri"], U)
    size = U.shape[1]
    hartree, xc = np.zeros((size, size)), np.zeros((size, size))
    for i in range(size):
        for j in range(i + 1, size):
            hartree[i, j] = 2 * (g[i, i, i, j] - g[j, j, i, j])
            t = 2 * phi[:, i] * phi[:, j]
            xc[i, j] = system["weights"] @ (t * (v[:, i] - v[:, j]))
    return hartree, xc


def pair_balance(system, i, j):
    """Change of self-energies from equal densities (D=0) to D=t."""
    size = system["eri"].shape[0]
    real = np.zeros((size, 2))
    real[i], real[j] = [1, 1], [1, -1]
    equal = np.zeros((size, 2), dtype=complex)
    equal[i], equal[j] = [1, 1], [1j, -1j]
    root = np.sqrt(2)
    change = totals(system, real / root) - totals(system, equal / root)
    assert abs(change[0] - system["eri"][i, j, i, j]) < 1e-9
    return change


# Convexity of minus the polarized xc energy density, each part separately.
sample = np.logspace(-6, 4, 300)
for code in (EXCHANGE, CORRELATION):
    h = -polarized_xc(code, sample)[0]
    assert np.all(h > 0)
    assert np.all(np.diff(np.diff(h) / np.diff(sample)) > 0)

# Neon: LSDA orbitals 1s, 2s and three real 2p orbitals.
neon_mol = gto.M(atom="Ne 0 0 0", basis="cc-pvtz", verbose=0)
mf = dft.RKS(neon_mol)
mf.xc = "lda_x,lda_c_pw_mod"
mf.conv_tol = 1e-11
lsda_energy = mf.kernel()
assert mf.converged
neon = prepare(neon_mol, mf.mo_coeff[:, :5])
eri, weights = neon["eri"], neon["weights"]
canonical = np.eye(5)
complex_p = np.eye(5, dtype=complex)
complex_p[3:, 3:] = np.array([[1, 1], [1j, -1j]]) / np.sqrt(2)

# Closed form of L under a pair rotation against explicit self-energies.
generic = ortho_group.rvs(5, random_state=3)
a, b = pair_coefficients(eri, generic, 1, 3)
L_start = 2 * totals(neon, generic)[0]
for theta in (0.2, 0.7, 1.3):
    direct = 2 * totals(neon, pair_rotation(generic, 1, 3, theta))[0]
    formula = L_start + a * (np.cos(4 * theta) - 1) + b * np.sin(4 * theta)
    assert abs(direct - formula) < 1e-9

# Rotation slopes against finite differences of the self-energies.
step = 1e-3
difference = (totals(neon, pair_rotation(generic, 1, 3, step))
              - totals(neon, pair_rotation(generic, 1, 3, -step))) / (2 * step)
slope_h, slope_xc = rotation_slopes(neon, generic)
# The finite step limits the accuracy of this comparison.
assert abs(difference[0] - slope_h[1, 3]) < 1e-4
assert abs(difference[1:].sum() - slope_xc[1, 3]) < 1e-4

# ER orbitals: best of several random starts.
candidates = [maximize_er(eri, ortho_group.rvs(5, random_state=k))
              for k in range(4)]
localized = max(candidates, key=lambda U: totals(neon, U)[0])
er_slope_h, er_slope_xc = rotation_slopes(neon, localized)
assert np.max(abs(er_slope_h)) < 1e-6
assert np.max(abs(er_slope_xc)) > 1e-3

# Hartree identity: density times its potential on a grid against (ii|ii).
mixed = unitary_group.rvs(5, random_state=8)
grid_hartree = hartree_on_grid(neon, np.hstack([localized, mixed]))
L_localized = 2 * totals(neon, localized)[0]
L_mixed = 2 * totals(neon, mixed)[0]
pz_hartree_grid = -2 * grid_hartree[:5].sum()
assert abs(pz_hartree_grid + L_localized) < 1e-4
assert abs(-2 * grid_hartree[5:].sum() + L_mixed) < 1e-4

# Bounds at fixed spin density, and the maximum, for many unitary mixings.
spin_density = np.sum(neon["values"] ** 2, axis=1)
upper_h = 0.5 * np.einsum("iijj->", eri)
limits = []
for code in (EXCHANGE, CORRELATION):
    upper = -weights @ polarized_xc(code, spin_density)[0]
    lower = -5 * weights @ polarized_xc(code, spin_density / 5)[0]
    limits.append((lower, upper))
assert abs(limits[0][0] / limits[0][1] - 5 ** (-1 / 3)) < 1e-6
trials = [unitary_group.rvs(5, random_state=100 + k) for k in range(30)]
for U in trials + [canonical, complex_p, localized]:
    eh, ex, ec = totals(neon, U)
    assert upper_h / 5 - 1e-8 <= eh <= upper_h + 1e-8
    assert eh <= L_localized / 2 + 1e-8
    for value, (lower, upper) in zip((-ex, -ec), limits):
        assert lower - 1e-7 <= value <= upper + 1e-7

# Opposition for valence mixings with the 1s orbital held fixed.
valence = []
for k in range(50):
    U = np.eye(5, dtype=complex)
    U[1:, 1:] = unitary_group.rvs(4, random_state=200 + k)
    eh, ex, ec = totals(neon, U)
    valence.append((eh, -ex - ec))
correlation = np.corrcoef(np.array(valence).T)[0, 1]
assert correlation > 0

# Pair balances in neon, with closed angular averages for the p pair.
quadrupole = pair_balance(neon, 3, 4)
dipole = pair_balance(neon, 1, 4)
mean_p = np.mean(neon["values"][:, 2:] ** 2, axis=1)
spherical_x = -weights @ polarized_xc(EXCHANGE, mean_p)[0]
factor_real = 3 ** (7 / 3) / 11
factor_complex = (1.5 ** (4 / 3) * np.sqrt(np.pi) / 2
                  * gamma(7 / 3) / gamma(17 / 6))
angular_cost = 2 * (factor_real - factor_complex) * spherical_x
# Fractional powers at nodal planes limit the angular quadrature.
assert abs(angular_cost + quadrupole[1]) < 1e-3

# Two same-spin electrons in hydrogen 1s orbitals on distant sites.
distance = 10.0
atom = gto.M(atom="H 0 0 0", basis="cc-pvtz", spin=1, verbose=0)
overlap = atom.intor("int1e_ovlp")
core = atom.intor("int1e_kin") + atom.intor("int1e_nuc")
metric, vectors = np.linalg.eigh(overlap)
half = vectors @ np.diag(metric**-0.5) @ vectors.T
orbital = half @ np.linalg.eigh(half @ core @ half)[1][:, 0]
pair_mol = gto.M(atom=[["H", (0, 0, 0)], ["H", (0, 0, distance)]],
                 unit="Bohr", basis="cc-pvtz", spin=2, verbose=0)
sites = np.kron(np.eye(2), orbital[:, None])
site_overlap = sites.T @ pair_mol.intor("int1e_ovlp") @ sites
metric, vectors = np.linalg.eigh(site_overlap)
sites = sites @ vectors @ np.diag(metric**-0.5) @ vectors.T
hadamard = np.array([[1, 1], [1, -1]]) / np.sqrt(2)
hydrogen = prepare(pair_mol, sites @ hadamard)
separated = pair_balance(hydrogen, 0, 1)
site_eri = rotate_eri(hydrogen["eri"], hadamard)
site_U, site_V = site_eri[0, 0, 0, 0], site_eri[0, 0, 1, 1]
site_energies = self_energies(hydrogen, hadamard)[:, 0]
assert abs(separated[0] - (site_U - site_V) / 2) < 1e-9
# The Gaussian basis only approximates the exact hydrogen orbital.
assert abs(separated[0] - 0.5 * (5 / 8 - 1 / distance)) < 5e-3
site_cost = (2 - 2 ** (2 / 3)) * (-site_energies[1])
assert abs(site_cost + separated[1]) < 1e-3


def ratio(change):
    return change[0] / -(change[1] + change[2])


assert ratio(quadrupole) < ratio(dipole) < ratio(separated)
assert ratio(quadrupole) < 1 < ratio(separated)

print(f"Neon LSDA/cc-pVTZ total energy: {lsda_energy:.5f} hartree")
print("Neon PZ correction, both spins, hartree:")
print("set: L | Hartree part | exchange part | correlation part | sum")
corrections = {}
for name, U in (("real canonical", canonical),
                ("complex 2p pair", complex_p), ("ER localized", localized)):
    eh, ex, ec = 2 * totals(neon, U)
    corrections[name] = -(eh + ex + ec)
    print(f"{name}: {eh:.5f} | {-eh:.5f} | {-ex:.5f} | {-ec:.5f} | "
          f"{corrections[name]:.5f}")
for name in ("complex 2p pair", "ER localized"):
    shift = corrections[name] - corrections["real canonical"]
    print(f"{name} minus real canonical: {shift:.5f} hartree "
          f"= {shift * HARTREE_EV:.3f} eV")
print(f"ER Hartree part from grid potentials: {pz_hartree_grid:.5f} hartree")
print("ER orbital self-energies, one spin, hartree (H | x | c):")
for eh, ex, ec in self_energies(neon, localized).T:
    print(f"  {eh:.5f} | {ex:.5f} | {ec:.5f}")
print(f"Largest Hartree slope at ER: {np.max(abs(er_slope_h)):.1e} hartree/rad")
print(f"Largest xc slope at ER: {np.max(abs(er_slope_xc)):.4f} hartree/rad")
print("Neon bounds on self-energy sums, one spin, hartree:")
print(f"  Hartree: {upper_h / 5:.4f} to {upper_h:.4f}")
print(f"  minus exchange: {limits[0][0]:.4f} to {limits[0][1]:.4f}")
print(f"  minus correlation: {limits[1][0]:.4f} to {limits[1][1]:.4f}")
print(f"Hartree/xc size correlation, 50 valence mixings: {correlation:.3f}")
print("Pair balance from D=0 to D=t, one spin, hartree:")
print("pair: Hartree gain | x cost | c cost | net PZ change | gain/cost")
for name, change in (("Ne 2p,2p'", quadrupole), ("Ne 2s,2p", dipole),
                     ("H...H", separated)):
    print(f"{name}: {change[0]:.5f} | {-change[1]:.5f} | {-change[2]:.5f} | "
          f"{-change.sum():.5f} | {ratio(change):.3f}")
print(f"Angular exchange factor, real p: {factor_real:.5f}")
print(f"Angular exchange factor, complex p: {factor_complex:.5f}")
print(f"Spherical 2p exchange size: {spherical_x:.5f} hartree")
print(f"2p pair exchange cost from factors: {angular_cost:.5f} hartree")
print(f"H...H distance: {distance:.1f} bohr")
print(f"H site U: {site_U:.5f} hartree; V: {site_V:.5f} hartree")
print(f"H site exchange self-energy: {site_energies[1]:.5f} hartree")
print(f"H...H exchange cost from site formula: {site_cost:.5f} hartree")
print("OK")
```

Output:

```
Neon LSDA/cc-pVTZ total energy: -128.21006 hartree
Neon PZ correction, both spins, hartree:
set: L | Hartree part | exchange part | correlation part | sum
real canonical: 10.03803 | -10.03803 | 8.91289 | 0.32342 | -0.80173
complex 2p pair: 9.93672 | -9.93672 | 8.69919 | 0.31880 | -0.91873
ER localized: 10.77902 | -10.77902 | 9.41145 | 0.33100 | -1.03657
complex 2p pair minus real canonical: -0.11700 hartree = -3.184 eV
ER localized minus real canonical: -0.23484 hartree = -6.390 eV
ER Hartree part from grid potentials: -10.77902 hartree
ER orbital self-energies, one spin, hartree (H | x | c):
  3.04946 | -2.62614 | -0.04940
  0.58501 | -0.51990 | -0.02903
  0.58501 | -0.51990 | -0.02903
  0.58501 | -0.51990 | -0.02903
  0.58501 | -0.51989 | -0.02903
Largest Hartree slope at ER: 3.9e-10 hartree/rad
Largest xc slope at ER: 0.0800 hartree/rad
Neon bounds on self-energy sums, one spin, hartree:
  Hartree: 3.2932 to 16.4662
  minus exchange: 3.2116 to 5.4917
  minus correlation: 0.1487 to 0.1801
Hartree/xc size correlation, 50 valence mixings: 0.967
Pair balance from D=0 to D=t, one spin, hartree:
pair: Hartree gain | x cost | c cost | net PZ change | gain/cost
Ne 2p,2p': 0.05066 | 0.10684 | 0.00231 | 0.05850 | 0.464
Ne 2s,2p: 0.19631 | 0.17033 | 0.00367 | -0.02231 | 1.128
H...H: 0.26253 | 0.11059 | 0.00440 | -0.14754 | 2.283
Angular exchange factor, real p: 1.18002
Angular exchange factor, complex p: 1.05061
Spherical 2p exchange size: 0.41281 hartree
2p pair exchange cost from factors: 0.10685 hartree
H...H distance: 10.0 bohr
H site U: 0.62507 hartree; V: 0.10000 hartree
H site exchange self-energy: -0.26805 hartree
H...H exchange cost from site formula: 0.11060 hartree
OK
```
